Stretched H₂ in restricted Møller–Plesset theory: a wrong gap and its repair

The attempt in section 3 is wrong. It assumes that the Hartree–Fock (HF) gap of H₂ closes exponentially with the bond length although the repulsion between electrons on different atoms is kept, and it concludes that the second-order energy diverges exponentially. In fact the gap closes as the inverse bond length, and the divergence is linear. Sections 1 and 2 derive the correct formulas from which the attempt and its repair both start.

1. The series in a minimal basis

Energies are in hartree and lengths in bohr. Two protons A and B are fixed a distance r apart. The nonrelativistic electronic Hamiltonian is H = h(1) + h(2) + 1/r₁₂, where h holds the kinetic energy and the attraction to both protons, and r₁₂ is the distance between the electrons. Total energies also include the proton repulsion 1/r.

Each atom carries the same real, normalised, spherical function, called χA or χB, and S is their overlap. The restricted HF orbitals are even and odd under inversion,

φ₁ = (χA + χB)/√[2(1 + S)],   φ₂ = (χA − χB)/√[2(1 − S)],

and φ₁ is doubly occupied. Write h₁₁ and h₂₂ for the diagonal elements of h, and (ij|kl) for the Coulomb repulsion between the orbital products ij and kl. Four such integrals are needed:

J₁₁ = (11|11),   J₂₂ = (22|22),   J₁₂ = (11|22),   K = (12|12).

The Fock operator is f = h + 2Ĵ − K̂, with ⟨i|Ĵ|j⟩ = (ij|11) and ⟨i|K̂|j⟩ = (i1|1j). Its eigenvalues in this basis are e₁ and e₂. Restricted Møller–Plesset (MP) theory takes H₀ = f(1) + f(2) and expands an eigenvalue of H₀ + λ(H − H₀) in powers of λ. The molecule corresponds to λ = 1.

Predict: which determinants of zero spin projection can mix with the HF determinant Φ₁?

The two with one electron in each orbital are odd under inversion, while Φ₁ is even. That leaves Φ₂, with both electrons in φ₂, and its coupling to Φ₁ is λK. The diagonal elements of H₀ are 2e₁ and 2e₂. Those of H − H₀ are the electron repulsion minus twice the expectation value of 2Ĵ − K̂ in the occupied orbital: J₁₁ − 2J₁₁ for Φ₁, and J₂₂ − 2(2J₁₂ − K) for Φ₂. The two diagonal elements of the whole matrix therefore differ by D + λg, where

D = 2(e₂ − e₁),   g = J₁₁ + J₂₂ − 2(2J₁₂ − K).   (1)

Subtract the first diagonal element, 2e₁ − λJ₁₁, which at λ = 1 is the electronic HF energy. The remaining eigenvalue C obeys C(C − D − λg) = λ²K². For D > 0 the root that starts from zero is

C(λ) = ½[D + λg − √((D + λg)² + 4λ²K²)].   (2)

Thus C(1) is the full configuration interaction correlation energy in this basis. Expanding the root gives C = −λ²K²/(D + λg) + O(λ⁴), and the coefficients of λ² and λ³ are

E₂ = −K²/D,   E₃ = K²g/D².   (3)

Predict: C(λ) is smooth for real λ. What can limit the convergence of its series?

A power series converges out to the nearest singularity in the complex plane. For K ≠ 0 the expression under the root has two distinct zeros, λ = −D/(g ± 2iK), and each is a branch point. They have the same modulus, so the radius of convergence is

R = D/√(g² + 4K²).   (4)

The MP series converges at λ = 1 if R > 1 and diverges there if R < 1.

2. The integrals in terms of sites

Define the orthonormal site orbitals a = (φ₁ + φ₂)/√2 and b = (φ₁ − φ₂)/√2, and set

U = (aa|aa),   V = (aa|bb),   X = (aa|ab),   Y = (ab|ab),

ε = ⟨a|h|a⟩,   t = −⟨a|h|b⟩ − X.

Here U is the on-site repulsion, V is the intersite repulsion, and t is the hopping integral with X absorbed into it. The orbital products are φ₁² = ½(a² + b²) + ab, φ₂² = ½(a² + b²) − ab and φ₁φ₂ = ½(a² − b²). Inserting them and using the equivalence of the two sites gives

h₁₁ = ε − t − X,   h₂₂ = ε + t + X,
J₁₁ = ½(U + V) + 2X + Y,
J₂₂ = ½(U + V) − 2X + Y,
J₁₂ = ½(U + V) − Y,
K = ½(U − V).   (5)

With these, equation (1) becomes

g = −2(V − 3Y).   (6)

Predict: which of t, U, V, X and Y are exponentially small at large r?

Call a quantity exponentially small if its magnitude at large r is bounded by a constant times exp(−κr) for some κ > 0, and write ≃ for equality up to such terms. Take basis functions that fall off exponentially or, like Gaussians, faster. Then S is exponentially small, and a and b differ from χA and χB by terms of order S. The integrals t, X and Y each involve a product of functions on different atoms at the same point, so they are exponentially small too.

The integrals U and V contain no such product. The first tends to the positive self-repulsion of one atomic charge cloud. The second is the repulsion of two spherical unit charges a distance r apart, and Newton's shell theorem gives V ≃ 1/r. The same theorem gives the attraction to the distant proton, so ε ≃ E_at − 1/r, where E_at is the energy of one hydrogen atom in this basis. Consequently

K ≃ ½(U − 1/r),   g ≃ −2/r.   (7)

3. The wrong attempt

Primes mark the results of the attempt, and t > Y is assumed so that its denominator is positive.

Predict, as you read: which of the lines W1 to W4 brings in the error?

W1. The orbitals φ₁ and φ₂ are the normalised sum and difference of a and b. Their energies are ⟨a|f|a⟩ ± ⟨a|f|b⟩, so the gap is e₂ − e₁ = −2⟨a|f|b⟩.

W2. Both electrons occupy φ₁, and K̂φ₁ = Ĵφ₁. Exchange therefore cancels half of the Coulomb term, and f = h + Ĵ. The element of this operator between a and b dies away with the overlap, so the gap closes exponentially.

W3. Explicitly, ⟨a|Ĵ|b⟩ = (ab|11) = X + Y. Hence ⟨a|h + Ĵ|b⟩ = −t + Y, and

D′ = 4(t − Y).   (wrong)

W4. Keep the intersite repulsion in K and g, as in (5) and (6), and insert D′ into (3) and (4):

E₂′ = −(U − V)²/[16(t − Y)],   R′ = 4(t − Y)/√(g² + 4K²).   (wrong)

The numerator of E₂′ tends to U² while its denominator is exponentially small. The wrong answer is thus that E₂ runs to −∞ at least exponentially, and that the radius of convergence is exponentially small.

Predict: does a comparison with the Hubbard dimer expose the error?

The Hubbard dimer is the two-site model with V = X = Y = 0. It has K = U/2 and g = 0, and the attempt gives E₂′ = −U²/(16t) and R′ = 4t/U. Section 5 shows that both are correct for that model. The attempt passes this comparison.

4. The symptom

Equation (2) is an eigenvalue of a matrix, and it can be evaluated at λ = 1 whether or not its series converges. With the right D and g it must return the energy of two separate atoms at large r.

The total HF energy follows from (5):

E_HF = 2h₁₁ + J₁₁ + 1/r = 2ε − 2t + ½(U + V) + Y + 1/r.

With ε ≃ E_at − 1/r and V ≃ 1/r this becomes

E_HF ≃ 2E_at + K.   (8)

Predict: what must C(1) tend to, and what does the attempt deliver?

It must cancel the excess K in (8). In the attempt, however, D′ is exponentially small while g ≃ −2/r, so D′ + g ≃ −2/r. Equation (2) then gives C′(1) ≃ −1/r − √(K² + 1/r²), and the total energy E′ = E_HF + C′(1) obeys

E′ − 2E_at ≃ K − 1/r − √(K² + 1/r²) = −1/r + O(1/r²).   (wrong)

This is the symptom: two neutral, spherical atoms attract each other like a pair of opposite unit charges.

A direct calculation confirms that the attraction is spurious. At λ = 1 the operator is H, whatever H₀ was chosen. The sum D + g must therefore equal the difference between the energies of the two determinants, which contains no orbital energy:

D + g = 2(h₂₂ − h₁₁) + J₂₂ − J₁₁ = 4(t + X) − 4X = 4t.   (9)

With (9), the correlation energy is C(1) = 2t − √(4t² + K²) ≃ −K, and the total energy is E = E_HF + C(1) ≃ 2E_at. There is no 1/r term. At large r the value E′ lies below the lowest eigenvalue of H in the space of Φ₁ and Φ₂, so by the variational principle it is not the energy of any combination of them.

5. The faulty line and the mended derivation

Predict: given (6) and (9), how must D behave at large r, and which line contradicts this?

Since D + g is exponentially small and g ≃ −2/r, it follows that D ≃ 2/r. Line W1 uses the symmetry of the two sites and is correct, and W3 and W4 are substitutions into what precedes them. The faulty line is W2.

The relation K̂φ₁ = Ĵφ₁ is true, but it describes the action of two operators on one orbital. It does not make the operators equal. In the empty orbital they have different expectation values, ⟨2|Ĵ|2⟩ = J₁₂ and ⟨2|K̂|2⟩ = K. Replacing f by h + Ĵ leaves e₁ unchanged and lowers e₂ by J₁₂ − K = V − Y.

Predict: write ⟨a|K̂|b⟩ = (a1|1b) in site integrals. Does each term contain the product ab?

The two orbital products are aφ₁ = (a² + ab)/√2 and φ₁b = (ab + b²)/√2. Their repulsion has four terms:

⟨a|K̂|b⟩ = ½[(aa|ab) + (aa|bb) + (ab|ab) + (ab|bb)] = X + ½(V + Y).   (10)

The term (aa|bb) = V contains no product ab. The exchange operator is nonlocal: it takes a at the position of one electron and b at the position of the other, and connects them through φ₁, which has equal weight on both atoms at any r. This element therefore survives when the overlap has died away.

The mended line W2 keeps the whole Fock operator:

⟨a|f|b⟩ = (−t − X) + 2(X + Y) − X − ½(V + Y) = −t − ½(V − 3Y).

Line W1 now gives

e₂ − e₁ = 2t + V − 3Y ≃ 1/r,   D = 4t + 2(V − 3Y) ≃ 2/r.   (11)

The same gap follows from e₁ = h₁₁ + J₁₁ and e₂ = h₂₂ + 2J₁₂ − K on inserting (5). Adding (6) to (11) gives D + g = 4t, so (9) is satisfied and the spurious attraction is gone. The piece that the attempt lost is

D − D′ = 2(V − Y) ≃ 2/r.   (12)

Predict: does the larger denominator rescue the MP series at dissociation?

It does not. Equations (3) and (11) give

E₂ = −(U − V)²/[8(2t + V − 3Y)] ≃ −K²r/2.   (13)

With K from (7), this is E₂ ≃ −U²r/8 + U/4 − 1/(8r). The energy through second order, E_HF + E₂, falls linearly to −∞ while the eigenvalue it is meant to approach tends to 2E_at. Third order adds to the failure: E₃/E₂ = −g/D ≃ 1, so likewise E₃ ≃ −K²r/2.

For the radius of convergence, (4), (7) and (11) give

R ≃ 1/√(1 + K²r²),   (14)

which is below 1 and approaches zero as 2/(Ur). At a general bond length with D > 0, the condition R > 1 is (D + g)(D − g) > 4K², or

4t(t + V − 3Y) > K².

The left side is exponentially small and the right side tends to U²/4, so the series diverges at all sufficiently large r.

Predict: why did the Hubbard dimer fail to reveal the slip?

With V = Y = 0 the lost piece (12) vanishes. In that model D = 4t and g = 0, and (3) and (4) give

E₂ = −U²/(16t),   E₃ = 0,   R = 4t/U.   (15)

If t is exponentially small, the gap of the Hubbard dimer does close exponentially. Once V ≃ 1/r is kept, V outgrows 2t in (11) at large r, and (13) and (14) take the place of (15).

Predict: could one satisfy (9) by keeping D′ and changing g instead?

Yes, by replacing g with 4t − D′ = 4Y = J₁₁ + J₂₂ − 2J₁₂. This is the value obtained when H₀ is built from h + Ĵ, which defines a different perturbation series. The attempt combined the denominator of that series with the g of the MP series, and its matrix at λ = 1 was therefore no longer that of H.

6. The size of the error in STO-3G

The STO-3G function of hydrogen is a normalised sum of three normalised Gaussians, each proportional to exp(−αx²) at a distance x from its proton. The basis is defined by the exponents 3.42525, 0.623914 and 0.168855 bohr⁻², with the coefficients 0.154329, 0.535328 and 0.444635.

The integrals follow from the Gaussian product theorem. For two normalised Gaussians with exponents α and β and centres d apart, put p = α + β and μ = αβ/p. Their overlap is s = (2√(αβ)/p)^(3/2) exp(−μd²), and their kinetic integral is μ(3 − 2μd²)s. Their product is s times a unit Gaussian charge of exponent p, centred at the exponent-weighted mean of the two centres. This charge has the potential erf(x√p)/x at a distance x. Two such charges with exponents p and q, a distance x apart, repel with the energy erf(x√(pq/(p + q)))/x. For x = 0 the limits are taken.

At r = 1.4 bohr, summing over the Gaussians and transforming to φ₁ and φ₂ gives S = 0.6593 and, in hartree,

h₁₁ = -1.2528,   h₂₂ = -0.4756,
J₁₁ = 0.6746,   J₂₂ = 0.6975,   J₁₂ = 0.6636.

The exchange integral is K = 0.181 hartree to three figures, and its unrounded value is used below. Equations (5) and (6) then give, in hartree,

t = 0.3943,   U = 0.8561,   V = 0.4935,   Y = 0.0112,   g = -0.9197.

Predict: is E₂′ too large or too small in magnitude, and how do the errors in E₃′ and R′ compare with it?

The attempt loses 2(V − Y) = 0.965 hartree from D, so D/D′ = 1.63. By (3), E₂′ is too large in magnitude by this factor, and E₃′ by its square, 2.66. By (4), R′ is too small by the factor D/D′. The values, with energies in hartree, are:

D:   wrong 1.532,   mended 2.497
E₂:   wrong −0.0214,   mended −0.0132
E₃:   wrong −0.0129,   mended −0.00485
C(1):   wrong −0.0496,   mended −0.0206
R:   wrong 1.55,   mended 2.53

The second-order energy is too low by 0.00828 hartree, which is 63 percent of its correct magnitude. Both radii exceed 1, so at this bond length the attempt still reaches the right verdict on convergence.

Predict: would comparing E₂′ with the correct correlation energy have revealed the slip?

It would have favoured the wrong value. The correct E₂ is 64 percent of C(1), whereas E₂′ is 104 percent and lies closer. The next order separates them: E₂ + E₃ moves closer, to 88 percent, while E₂′ + E₃′ moves away, to 167 percent. The wrong series converges to C′(1), which is 0.0290 hartree below the correct correlation energy. Test (9) detects the slip without any summation, since D′ + g = 0.613 hartree while 4t = 1.58 hartree.

Predict: what happens to the error when the bond is stretched?

By (12), D/D′ = 1 + (V − Y)/[2(t − Y)], which grows without bound at large r. In the same basis at r = 3 bohr, the attempt gives R′ = 0.566 and declares the series divergent, whereas R = 1.38 and the series converges.

At r = 10 bohr the gap is 0.1001 hartree, against 1/r = 0.1000 hartree and the wrong value 1.1 × 10⁻⁴ hartree. The second-order energy is −0.568 hartree, against −K²r/2 = −0.569 hartree from (13) and the wrong value −518 hartree. The radius of convergence is 0.285, against 0.284 from (14), so the correct series diverges here too. Its closed form (2) nevertheless gives a total energy that differs from that of two atoms by −1.3 × 10⁻⁸ hartree, while the attempt gives a difference of −0.114 hartree, with the spurious −1/r as its leading term.